# Pseudized augmentation functions that keep the exterior Coulomb potential: a numerical check

```python
"""Pseudization of augmentation functions Q^L (Hartree atomic units).
Tested: replacing Q^L inside r_in by a function with the same moment
int r^(L+2) Q dr leaves the Coulomb potential outside r_in unchanged.
Independent roads: direct 3D quadrature of 1/|r-r'|, an expansion-free
on-axis integral, finite-difference Poisson, Fourier-space energies.
Also tested: wrong moments, mean-potential shift, Yukawa kernel."""
import numpy as np
import sympy as sp
from math import factorial
from sympy.physics.wigner import gaunt
from scipy.integrate import quad
from scipy.special import lpmv, eval_legendre, spherical_jn
from scipy.constants import physical_constants

HA_EV = physical_constants["Hartree energy in eV"][0]
pi = np.pi
z1, z2, w1, w2 = 5.95, 2.30, 0.5933, 0.5744
rc, rin, alat, kappa = 2.0, 1.2, 6.82, 0.5
Ls = (0, 2, 4)
xg, wg = np.polynomial.legendre.leggauss(60)

def nodes(a, b, extra=(), rule=(xg, wg)):
    """Gauss panels on [a,b], split at r_in and at extra points."""
    p = sorted({a, b} | {t for t in (rin, *extra) if a < t < b})
    x = [0.5*(v-u)*rule[0] + 0.5*(v+u) for u, v in zip(p, p[1:])]
    w = [0.5*(v-u)*rule[1] for u, v in zip(p, p[1:])]
    return np.concatenate(x), np.concatenate(w)

# model all-electron and pseudo radial functions
r = sp.symbols("r", positive=True)
N1, N2 = [(2*z)**3.5/np.sqrt(720.0) for z in (z1, z2)]
S12 = N1*N2*720.0/(z1+z2)**7
nrm = 1/np.sqrt(w1*w1 + w2*w2 + 2*w1*w2*S12)
Rae = nrm*r**2*(w1*N1*sp.exp(-z1*r) + w2*N2*sp.exp(-z2*r))
assert abs(quad(sp.lambdify(r, r**2*Rae**2, "numpy"), 0, 30, limit=200)[0]-1) < 1e-8
def dv(e, k, x0):
    return float((sp.diff(e, r, k) if k else e).subs(r, x0))
a = np.linalg.solve([[dv(r**(2+2*j), k, rc) for j in range(3)] for k in range(3)],
                    [dv(Rae, k, rc) for k in range(3)])
Rps = sum(float(a[j])*r**(2+2*j) for j in range(3))
Qs = Rae**2 - Rps**2
Q = sp.lambdify(r, Qs, "numpy")

def moment(q, L, b):
    x, w = nodes(0.0, b)
    return np.sum(w*x**(L+2)*q(x))

def poly(L):
    A = [[dv(r**(L+2*j), k, rin) for j in range(4)] for k in range(3)]
    A.append([rin**(2*L+2*j+3)/(2*L+2*j+3) for j in range(4)])
    c = np.linalg.solve(A, [dv(Qs, k, rin) for k in range(3)] + [moment(Q, L, rin)])
    return c, (lambda x: sum(c[j]*x**(L+2*j) for j in range(4)))

def glue(inner):
    return lambda x: np.where(x < rin, inner(x), Q(x))

def V_formula(q, L, x0, top=rc):
    x, w = nodes(0.0, min(x0, top))
    v = np.sum(w*x**(L+2)*q(x))/x0**(L+1)
    if x0 < top:
        x, w = nodes(x0, top)
        v += x0**L*np.sum(w*x**(1.0-L)*q(x))
    return 4*pi/(2*L+1)*v

ug, uw = np.polynomial.legendre.leggauss(10)
def V_axis(q, L, x0, top=rc):
    """Coulomb integral on the z axis, variable s=|r-r'|=r> + r< u."""
    x, w = nodes(0.0, top, (x0,))
    lo, hi = np.minimum(x, x0), np.maximum(x, x0)
    cosg = -ug[None, :] + (lo/(2*hi))[:, None]*(1-ug**2)[None, :]
    K = eval_legendre(L, cosg) @ uw/hi
    return 2*pi*np.sum(w*x**2*q(x)*K)

def Y(L, M, ct, ph):
    n = np.sqrt((2*L+1)/(4*pi)*factorial(L-M)/factorial(L+M))
    return n*lpmv(M, L, ct)*np.cos(M*ph)*(np.sqrt(2.0) if M else 1.0)

ct, wt = np.polynomial.legendre.leggauss(48)
CT, PH = np.meshgrid(ct, 2*pi*np.arange(96)/96, indexing="ij")
WA = wt[:, None]*(2*pi/96)*np.ones_like(PH)
th0, ph0 = 1.0, 0.3
COSG = CT*np.cos(th0) + np.sqrt(1-CT**2)*np.sin(th0)*np.cos(PH-ph0)
def V_3d(q, ang, x0, top, kap=0.0):
    """Direct 3D quadrature for density q(r')*ang, field point outside."""
    x, w = nodes(0.0, top)
    d = np.sqrt(x0**2 + x[:, None, None]**2 - 2*x0*x[:, None, None]*COSG[None])
    ker = np.exp(-kap*d)/d if kap else 1/d
    return np.sum(w*x**2*q(x)*np.sum(ker*(ang*WA)[None], axis=(1, 2)))

print("Hartree atomic units (bohr, Ha); 1 Ha = %.6f eV" % HA_EV)
print(f"zeta = {z1}, {z2} 1/bohr; weights = {w1}, {w2}")
print(f"N1 = {N1:.5f}, N2 = {N2:.5f} bohr^-3.5; S12 = {S12:.6f}; norm = {nrm:.6f}")
print(f"r_c = {rc} bohr; r_in = {rin} bohr")
print("a0,a1,a2 (bohr^-3.5,-5.5,-7.5) = %.6f %.6f %.6f" % tuple(a))
print("Q,Q',Q'' at r_in (bohr^-3,-4,-5) = %.6f %.6f %.6f" % tuple(dv(Qs, k, rin) for k in range(3)))

G, inner, Qt = {}, {}, {}
for L in Ls:
    G[L] = float(gaunt(2, 2, L, 0, 0, 0))
    assert abs(G[L] - np.sum(WA*Y(2, 0, CT, PH)**2*Y(L, 0, CT, PH))) < 1e-12
    c, inner[L] = poly(L)
    Qt[L] = glue(inner[L])
    m = quad(lambda x: x**(L+2)*Q(x), 0, rin, epsabs=1e-13)[0]
    assert abs(m - quad(lambda x: x**(L+2)*inner[L](x), 0, rin)[0]) < 1e-10
    print(f"L={L}: Gaunt = {G[L]:.6f}; m_L(r_in) = {m:.6f}, M_L(r_c) = {moment(Q, L, rc):.6f} bohr^{L}")
    print(f"L={L}: c0..c3 (bohr^-({3+L}+2k)) = " + " ".join(f"{v:.5f}" for v in c))

# channel potentials inside and outside
for L in Ls:
    for x0 in (0.4, 0.8, 1.2, 1.6, 3.0):
        v, vt = V_axis(Q, L, x0), V_axis(Qt[L], L, x0)
        assert abs(v - V_formula(Q, L, x0)) < 1e-10
        assert abs(vt - V_formula(Qt[L], L, x0)) < 1e-10
        if x0 >= rin:
            assert abs(v - vt) < 1e-10
        print(f"L={L} r={x0} bohr: V_L = {v:.8f}, V~_L = {vt:.8f} Ha")
    assert abs(V_axis(Q, L, 0.4) - V_axis(Qt[L], L, 0.4)) > 1e-4  # inside differs
    # radial Poisson equation, 5-point stencil, truncation error ~ h^4
    x0, h = 0.7, 2e-3
    f = [(x0+k*h)*V_formula(Qt[L], L, x0+k*h) for k in (-2, -1, 0, 1, 2)]
    d2 = (-f[0] + 16*f[1] - 30*f[2] + 16*f[3] - f[4])/(12*h*h)
    assert abs((d2 - L*(L+1)*f[2]/x0**2)/x0 + 4*pi*inner[L](x0)) < 1e-5

# 3D quadrature of the part inside r_in, arbitrary replacements, M != 0
x0, worst = 1.8, 0.0
print(f"3D field point: r = {x0} bohr, theta = {th0}, phi = {ph0} rad")
for L, M in ((0, 0), (2, 1), (4, 3)):
    ang, y0, m = Y(L, M, CT, PH), Y(L, M, np.cos(th0), ph0), moment(Q, L, rin)
    assert abs(np.sum(WA*ang**2) - 1) < 1e-12
    ref = V_3d(Q, ang, x0, rin)
    assert abs(ref - 4*pi/(2*L+1)*m*y0/x0**(L+1)) < 1e-11
    const, amp = m*(L+3)/rin**(L+3), m*(L+2)/rin**(L+2)
    for q in (inner[L], lambda x: const + 0*x, lambda x: amp/x):
        dev = abs(V_3d(q, ang, x0, rin) - ref)
        worst = max(worst, dev)
        assert dev < 1e-11
    print(f"L={L} M={M}: Y = {y0:.6f}; inner-part V = {ref:.8f} Ha")
    print(f"L={L}: constant = {const:.6f} bohr^-3; A of A/r = {amp:.6f} bohr^-2")
print(f"largest deviation, 9 replacements = {worst:.1e} Ha")

# whole d_z2 density, no Gaunt expansion, against pseudized channels
full = V_3d(Q, Y(2, 0, CT, PH)**2, 3.0, rc)
summed = sum(G[L]*V_3d(Qt[L], Y(L, 0, CT, PH), 3.0, rc) for L in Ls)
assert abs(full - summed) < 1e-11
print(f"d_z2, r=3.0, theta=1: V = {full:.9f}, V~ = {summed:.9f} Ha")

# wrong moment: the L=0 polynomial used in L=2,4
for L in (2, 4):
    dq = lambda x: inner[0](x) - Q(x)
    dm = moment(dq, L, rin)
    pred = 4*pi/(2*L+1)*dm/x0**(L+1)
    assert abs(V_3d(dq, Y(L, 0, CT, PH), x0, rin) - pred*Y(L, 0, np.cos(th0), 0.0)) < 1e-11
    assert abs(dm) > 1e-4
    dz = G[L]*pred*Y(L, 0, 1.0, 0.0)
    print(f"L=0 poly in L={L}: dm = {dm:.6f} bohr^{L}; dV_L(1.8) = {pred:.6f} Ha")
    print(f"  d_z2 error on z axis, r=1.8: {dz:.6f} Ha = {dz*HA_EV:.5f} eV")

# self-energies per unit channel amplitude: real space against Fourier space
xf, wf = nodes(0.0, rc, rule=np.polynomial.legendre.leggauss(120))
g30, gw30 = np.polynomial.legendre.leggauss(30)
Gk = np.concatenate([5*k + 2.5*(g30+1) for k in range(16)])
Gw = np.tile(2.5*gw30, 16)
xs, ws = nodes(0.0, rc)
tot = [0.0, 0.0]
for L in Ls:
    J = spherical_jn(L, Gk[:, None]*xf[None, :])
    out = []
    for i, q in enumerate((Q, Qt[L])):
        E = 0.5*np.sum(ws*xs**2*q(xs)*np.array([V_formula(q, L, t) for t in xs]))
        F2 = 4*Gw*(J @ (wf*xf**2*q(xf)))**2
        assert abs(E - F2.sum()) < 1e-7*E
        tot[i] += G[L]**2*E
        out += [E, F2[Gk > 10].sum()]
    print(f"L={L}: E = {out[0]:.6f}, E~ = {out[2]:.6f} Ha")
    print(f"L={L}: tail G>10/bohr: {out[1]:.2e} -> {out[3]:.2e} Ha")
print(f"d_z2 self-energy: {tot[0]:.6f} -> {tot[1]:.6f} Ha")

# volume integral of dV for drho = dq/(4 pi), one electron
dq = lambda x: inner[0](x) - Q(x)
xi, wi = nodes(0.0, rin)
vol = np.sum(wi*xi**2*np.array([V_axis(dq, 0, t, rin) for t in xi]))
second = moment(dq, 2, rin)
assert abs(vol + 2*pi/3*second) < 1e-10
g = 0.01  # small-G limit, correction of order G^2
assert abs(4*pi/g**2*np.sum(wi*xi**2*dq(xi)*np.sin(g*xi)/(g*xi)) - vol) < 1e-4*abs(vol)
dV0 = np.sum(wi*xi*dq(xi))
assert abs(dV0 - V_axis(dq, 0, 0.0, rin)/(4*pi)) < 1e-10
omega = alat**3/4
print(f"dV at nucleus per electron = {dV0:.6f} Ha")
print(f"int r^2 drho = {second:.6f} bohr^2; int dV = {vol:.6f} Ha bohr^3")
print(f"fcc a = {alat} bohr; Omega = {omega:.4f} bohr^3")
print(f"exterior shift per electron = {-vol/omega:.6f} Ha = {-vol/omega*HA_EV:.5f} eV")
print(f"exterior shift, 10 electrons = {-10*vol/omega*HA_EV:.4f} eV")

# Yukawa kernel: the plain moment is not enough
my = np.sum(wi*xi**2*dq(xi)*np.sinh(kappa*xi)/(kappa*xi))
vy = np.exp(-kappa*x0)/x0*my
assert abs(V_3d(dq, np.full_like(CT, 1/(4*pi)), x0, rin, kappa) - vy) < 1e-11
assert abs(vy) > 1e-5
print(f"Yukawa kappa = {kappa} 1/bohr: sinh moment = {my:.6e} electrons")
print(f"Yukawa dV(1.8) per electron = {vy:.6e} Ha")
print("ALL CHECKS PASSED")
```

Printed output:

```
Hartree atomic units (bohr, Ha); 1 Ha = 27.211386 eV
zeta = 5.95, 2.3 1/bohr; weights = 0.5933, 0.5744
N1 = 216.64472, N2 = 7.78012 bohr^-3.5; S12 = 0.466540; norm = 1.000037
r_c = 2.0 bohr; r_in = 1.2 bohr
a0,a1,a2 (bohr^-3.5,-5.5,-7.5) = 0.315708 -0.107828 0.010087
Q,Q',Q'' at r_in (bohr^-3,-4,-5) = 0.238770 -1.067444 4.145743
L=0: Gaunt = 0.282095; m_L(r_in) = 0.704568, M_L(r_c) = 0.785320 bohr^0
L=0: c0..c3 (bohr^-(3+2k)) = 5.20521 -8.82781 5.38447 -1.14523
L=2: Gaunt = 0.180224; m_L(r_in) = 0.373159, M_L(r_c) = 0.527727 bohr^2
L=2: c0..c3 (bohr^-(5+2k)) = 10.79196 -20.42867 13.29413 -2.93892
L=4: Gaunt = 0.241796; m_L(r_in) = 0.283260, M_L(r_c) = 0.591948 bohr^4
L=4: c0..c3 (bohr^-(7+2k)) = 13.36802 -25.88891 17.04312 -3.78885
L=0 r=0.4 bohr: V_L = 14.91726547, V~_L = 14.66157703 Ha
L=0 r=0.8 bohr: V_L = 11.21457064, V~_L = 11.17633051 Ha
L=0 r=1.2 bohr: V_L = 8.12230944, V~_L = 8.12230944 Ha
L=0 r=1.6 bohr: V_L = 6.16540322, V~_L = 6.16540322 Ha
L=0 r=3.0 bohr: V_L = 3.28953946, V~_L = 3.28953946 Ha
L=2 r=0.4 bohr: V_L = 1.38159151, V~_L = 0.68400261 Ha
L=2 r=0.8 bohr: V_L = 1.24209864, V~_L = 1.13266779 Ha
L=2 r=1.2 bohr: V_L = 0.66093886, V~_L = 0.66093886 Ha
L=2 r=1.6 bohr: V_L = 0.32130639, V~_L = 0.32130639 Ha
L=2 r=3.0 bohr: V_L = 0.04912309, V~_L = 0.04912309 Ha
L=4 r=0.4 bohr: V_L = 0.46547603, V~_L = 0.06794786 Ha
L=4 r=0.8 bohr: V_L = 0.45819121, V~_L = 0.34238563 Ha
L=4 r=1.2 bohr: V_L = 0.21267473, V~_L = 0.21267473 Ha
L=4 r=1.6 bohr: V_L = 0.07627285, V~_L = 0.07627285 Ha
L=4 r=3.0 bohr: V_L = 0.00340130, V~_L = 0.00340130 Ha
3D field point: r = 1.8 bohr, theta = 1.0, phi = 0.3 rad
L=0 M=0: Y = 0.282095; inner-part V = 1.38757146 Ha
L=0: constant = 1.223208 bohr^-3; A of A/r = 0.978567 bohr^-2
L=2 M=1: Y = -0.474540; inner-part V = -0.07631137 Ha
L=2: constant = 0.749821 bohr^-3; A of A/r = 0.719828 bohr^-2
L=4 M=3: Y = -0.354224; inner-part V = -0.00741425 Ha
L=4: constant = 0.553368 bohr^-3; A of A/r = 0.569179 bohr^-2
largest deviation, 9 replacements = 5.1e-15 Ha
d_z2, r=3.0, theta=1: V = 0.261184954, V~ = 0.261184954 Ha
L=0 poly in L=2: dm = 0.011889 bohr^2; dV_L(1.8) = 0.005123 Ha
  d_z2 error on z axis, r=1.8: 0.000582 Ha = 0.01585 eV
L=0 poly in L=4: dm = 0.014592 bohr^4; dV_L(1.8) = 0.001078 Ha
  d_z2 error on z axis, r=1.8: 0.000221 Ha = 0.00600 eV
L=0: E = 4.629250, E~ = 4.555378 Ha
L=0: tail G>10/bohr: 1.26e-03 -> 2.49e-06 Ha
L=2: E = 0.459800, E~ = 0.293814 Ha
L=2: tail G>10/bohr: 3.58e-03 -> 4.61e-05 Ha
L=4: E = 0.162537, E~ = 0.064649 Ha
L=4: tail G>10/bohr: 2.93e-02 -> 8.23e-05 Ha
d_z2 self-energy: 0.392821 -> 0.375828 Ha
dV at nucleus per electron = 0.036902 Ha
int r^2 drho = 0.011889 bohr^2; int dV = -0.024899 Ha bohr^3
fcc a = 6.82 bohr; Omega = 79.3036 bohr^3
exterior shift per electron = 0.000314 Ha = 0.00854 eV
exterior shift, 10 electrons = 0.0854 eV
Yukawa kappa = 0.5 1/bohr: sinh moment = 5.030016e-04 electrons
Yukawa dV(1.8) per electron = 1.136140e-04 Ha
ALL CHECKS PASSED
```
